# Transverse cylindrical pores: the isolated-pore assumption in the field enhancement

A pore of permittivity $k_p$ in a matrix of permittivity $k_m$, shaped as an ellipsoid with a principal axis along the applied field $E_0$, has the uniform interior field

$$E_{in}=\frac{k_m}{k_m+N(k_p-k_m)}\,E_0 ,$$

where $N$ is the depolarisation factor. A long circular cylinder across the field has $N=1/2$, so that $E_{in}=2k_mE_0/(k_m+k_p)$. This formula assumes that the pore is alone in the matrix. The entry replaces that assumption by a regular array of pores, as a model of templated silica, and derives the first correction.

## Statement

**Conventions.** Permittivities are relative. The field points along $x$, the pore axes are perpendicular to $x$ and $y$, and $z=x+iy$ is measured from a pore centre. The pore radius is $a$. The pores form a square array of pitch $b>2a$ with sides along $x$ and $y$, and their area fraction (the porosity) is $f=\pi a^2/b^2$. The contrast is

$$\Lambda=\frac{k_m-k_p}{k_m+k_p},\qquad 1+\Lambda=\frac{2k_m}{k_m+k_p},$$

which is positive for a pore with $k_p<k_m$.

**Premises.** Both media are linear and isotropic, there is no free charge in the film, and the pores are straight and long enough for the problem to be two-dimensional. Plane electrodes lie half a pitch beyond the outermost pore rows. The quantity $E_0$ is the voltage divided by the film thickness.

**Result.** With the dipole response of all pores included,

$$\boxed{\,E_{in}=\frac{1+\Lambda}{1+\Lambda f}\,E_0=\frac{2k_m}{k_m+k_p+f(k_m-k_p)}\,E_0\,}$$

To first order in the porosity this is

$$E_{in}\simeq(1+\Lambda)(1-\Lambda f)\,E_0 .$$

The first correction therefore lowers the enhancement by the fraction $\Lambda f$. The isolated-pore value is recovered for $f\to0$.

**Field at the equator.** The equator is the pair of wall points $z=\pm ia$, where the wall is parallel to the field. The tangential field is continuous there, so the matrix field equals the pore field at the same point. To first order in $f$ it is also equal to the field at the pore centre. The two differ from second order on, as derived below.

## Size of the correction in templated silica

The model film has pores of assumed diameter 4 nm at an assumed pitch of 7 nm. The silica walls have an assumed permittivity of 4, and the pores are empty, with $k_p=$ 1. The film holds 10 pore rows between its electrodes and carries 7 V.

| Quantity | Value |
|---|---|
| Porosity $f$ | 0.256 |
| Contrast $\Lambda$ | 0.600 |
| Applied field $E_0$ | 0.100 V/nm |
| $E_{in}/E_0$, isolated pore | 1.60 |
| $E_{in}/E_0$, first order in $f$ | 1.35 |
| $E_{in}/E_0$, boxed formula | 1.39 |
| Pore field, isolated pore | 0.160 V/nm |
| Pore field, boxed formula | 0.139 V/nm |

In this model the isolated-pore formula overstates the pore field. The boxed result lies 13.3 percent below it. Equivalently, the voltage that produces a prescribed pore field is larger than the isolated-pore estimate by the factor $1+\Lambda f=$ 1.15.

With the pore diameter and the permittivities kept, a wider pitch gives the following values.

| Pitch (nm) | Porosity | $E_{in}/E_0$ | Reduction from the isolated value (percent) |
|---|---|---|---|
| 7 | 0.256 | 1.39 | 13.3 |
| 10 | 0.126 | 1.49 | 7.01 |
| 14 | 0.0641 | 1.54 | 3.70 |
| 20 | 0.0314 | 1.57 | 1.85 |

The relative reduction is $\Lambda f/(1+\Lambda f)$. Setting it equal to a tolerance $t$ gives $\Lambda f=t/(1-t)$, and hence the pitch

$$b_t=a\sqrt{\pi\Lambda\,\frac{1-t}{t}} .$$

For a tolerance of 5 percent the model gives $b_t=$ 12.0 nm. At larger pitches the boxed formula stays within that tolerance of the isolated value.

## Where the assumption enters

Near a pore, the part of the matrix potential that varies as $\cos\theta$ has the form

$$\varphi_{out}=\left(A_1r+\frac{B_1}{r}\right)\cos\theta ,\qquad \varphi_{in}=D_1r\cos\theta .$$

Continuity of the potential and of the normal displacement at $r=a$ requires

$$A_1+\frac{B_1}{a^2}=D_1,\qquad k_m\left(A_1-\frac{B_1}{a^2}\right)=k_pD_1 .$$

Their solution is

$$B_1=\Lambda a^2A_1,\qquad D_1=(1+\Lambda)A_1 .$$

Write $A_1=-C$. Then $C$ is the exciting field, produced at the pore by all sources other than the pore itself, and

$$E_{in}=(1+\Lambda)\,C .$$

No assumption about neighbours has been used so far. It enters in the next step, where the potential of an isolated pore is required to approach $-E_0x$ far away. That condition sets $C=E_0$. In an array there is no such far region, and $C$ must be found from the voltage and from the dipoles of the other pores.

## Proof of the correction

### Potential of the array

Each pore acts on the matrix as a line dipole with the potential $\mathrm{Re}(B_1/z)$ about its own centre. The sum over a square array can be taken column by column, with the columns $m$ and $-m$ of the index below paired:

$$S(z)=\frac{\pi}{b}\sum_{m=-\infty}^{\infty}\cot\frac{\pi(z-imb)}{b} .$$

Here each $m$ stands for a line of pores along $x$ at height $mb$. The function has a pole $1/(z-\omega)$ at every array point $\omega$. It is odd, and it has the period $b$ along $x$. A shift by $ib$ moves one term from one end of the sum to the other. Since $\cot w\to\mp i$ for $\mathrm{Im}\,w\to\pm\infty$,

$$S(z+b)=S(z),\qquad S(z+ib)=S(z)-\frac{2\pi i}{b} .$$

The real part of $S$ is therefore periodic in both directions. Consequently

$$\varphi=\mathrm{Re}\left[-E_0z+B_1S(z)\right]$$

falls by $E_0b$ over one pitch along $x$ and is periodic along $y$.

This potential also meets the electrode condition. From $S(\bar z)=\overline{S(z)}$, oddness and periodicity, $\mathrm{Re}\,S$ vanishes on the planes $x=(p+\frac12)b$ with integer $p$. These planes are equipotentials with $\varphi=-E_0x$. A film of $M$ rows with electrodes on two such planes has thickness $Mb$ and voltage $ME_0b$, which confirms that $E_0$ is voltage over thickness.

### Field of the other pores at one pore

Near the origin,

$$S(z)=\frac1z+sz+c_3z^3+c_5z^5+\dots$$

The coefficient $s$ follows from the quarter-turn symmetry of the array. Consider

$$h(z)=iS(iz)-S(z) .$$

The poles of the two terms cancel. The derivative $h'$ is free of poles and has two independent periods, so it is bounded and, by Liouville's theorem, constant. Because $h$ is odd, $h=\kappa z$.

When $z$ grows by $b$, the term $S(z)$ is unchanged. The argument $iz$ grows by $ib$, so $iS(iz)$ grows by $2\pi/b$. Hence $\kappa=2\pi/b^2$. The series of $h$ has the linear coefficient $-2s$, and therefore

$$s=-\frac{\pi}{b^2} .$$

A direct expansion of the cotangents gives the same coefficient as

$$s=-\frac{\pi^2}{b^2}\left[\frac13-2\sum_{m=1}^{\infty}\frac{1}{\sinh^2\pi m}\right] .$$

### Closing the equations

The linear part of $\varphi$ near the pore is $-(E_0+\pi B_1/b^2)x$. Its coefficient defines the exciting field:

$$C=E_0+\frac{\pi B_1}{b^2} .$$

The pore response is $B_1=-\Lambda a^2C$. Inserting it gives

$$C=E_0-\Lambda fC,\qquad C=\frac{E_0}{1+\Lambda f} .$$

Multiplication by $1+\Lambda$ yields the boxed result. Differentiation at $f=0$ gives the slope $-\Lambda(1+\Lambda)$ of $E_{in}/E_0$, which is the first correction.

## What the correction means

The mean of $E_x$ over one cell is $E_0$, because the potential falls by $E_0b$ over the pitch. A fraction $f$ of the cell carries the mean pore field $E_{in}$. The mean matrix field is thus

$$\langle E\rangle_m=\frac{E_0-fE_{in}}{1-f}=\frac{E_0}{1+\Lambda f}=C .$$

At dipole order, the isolated-pore formula therefore remains valid for the array if the mean matrix field is put in place of $E_0$. In the model film this field is 0.0867 V/nm. The pores take more than their share of the voltage, and less is left for the matrix that excites them.

The nearest neighbours do not produce the shift by themselves. Equal dipoles at $\omega$, $i\omega$, $-\omega$ and $-i\omega$ give at the origin a field proportional to

$$\frac1{\omega^2}+\frac1{(i\omega)^2}+\frac1{(-\omega)^2}+\frac1{(-i\omega)^2}=0 .$$

The two neighbours along the field weaken it, and the two beside the pore strengthen it by the same amount. What remains is the condition that the electrodes fix the voltage across the whole film, including the part that drops in the pores.

## The next order: centre and equator

The cubic term of $S$ makes the exciting field non-uniform. Expansion of $1/(z-\omega)$ gives

$$c_3=-\frac{\sigma}{b^4},\qquad \sigma=\sum_{(p,q)\ne(0,0)}\frac1{(p+iq)^4} .$$

The sum over $p$ at fixed $q$ follows from two derivatives of $\sum_p(p+w)^{-2}=\pi^2/\sin^2\pi w$, and the result is

$$\sigma=\pi^4\left[\frac1{45}+2\sum_{q=1}^{\infty}\left(\frac1{\sinh^4\pi q}+\frac{2}{3\sinh^2\pi q}\right)\right]=\text{3.15} .$$

A potential $A_3r^3\cos3\theta$ at the pore induces $B_3r^{-3}\cos3\theta$. The two matching conditions now give $B_3=\Lambda a^6A_3$ and the interior coefficient $D_3=(1+\Lambda)A_3$.

The array potential of the induced terms is $B_3\,\mathrm{Re}(S''/2)$, which is periodic and leaves the voltage unchanged. Near the origin $S''/2=z^{-3}+3c_3z+10c_5z^3+\dots$, and $c_5=0$ because $h$ has no fifth-order term. The coefficients therefore obey

$$A_1=-E_0-\frac{\pi}{b^2}B_1-\frac{3\sigma}{b^4}B_3,\qquad A_3=-\frac{\sigma}{b^4}B_1 .$$

Elimination of $B_1$, $B_3$ and $A_3$ gives the field at the pore centre,

$$E_{centre}=\frac{1+\Lambda}{1+\Lambda f-3\Lambda^2\sigma^2(a/b)^8}\,E_0 .$$

Since $(a/b)^8=f^4/\pi^4$, the new term is of fourth order in the porosity. In the model film it raises the centre field by 0.0413 percent.

The equator responds earlier. The interior potential is $\mathrm{Re}(D_1z+D_3z^3)$, so that $E_x=-\mathrm{Re}(D_1+3D_3z^2)$. At $z=\pm ia$ one has $z^2=-a^2$, and $A_3/A_1=-\Lambda\sigma a^2/b^4$. Hence

$$\frac{E_{equator}}{E_{centre}}=1+3\Lambda\sigma\left(\frac ab\right)^4=1+\frac{3\Lambda\sigma}{\pi^2}f^2 .$$

This ratio applies equally to the matrix side of the wall, by continuity of the tangential field. It exceeds 1 for $\Lambda>0$.

For the model film the three multipliers of $E_0$ are:

| Position and treatment | Field divided by $E_0$ |
|---|---|
| Centre, array with cubic term | 1.39 |
| Equator, array with cubic term | 1.44 |
| Centre and equator, isolated pore | 1.60 |

The equator field lies above the centre field by 3.78 percent and still below the isolated-pore value. The corresponding matrix field at the wall is 0.144 V/nm, compared with 0.160 V/nm when the neighbours are left out.